# Why Pointwise Stoney Fails When Misfit Strain Varies Across a Wafer: test program

```python
"""Film stress from wafer curvature when the misfit strain varies with radius.

Result under test (thin film on a free circular wafer, axisymmetric misfit):
    stress(r) = E h^2 / (6 (1-nu^2) hf) * [K(r) - (1-nu)/2 * Kmean]
K = radial + hoop curvature (positive for a tensile film), Kmean = its area
average, E, nu, h = Young modulus, Poisson ratio, thickness of the wafer,
hf = film thickness.  Pointwise Stoney: E h^2 K(r) / (12 (1-nu) hf).
Curvatures come from energy minimization: (a) a plate, (b) a 3D elastic solid
carrying an elastic film.  SI units inside; x = r/R is the reduced radius.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const

# ---------- inputs: rough typical values, and chosen geometry ----------
R, h, hf = 50e-3, 525e-6, 200e-9
c11, c12, c44 = 166e9, 64e9, 80e9          # silicon, rough
rho_si, alpha_si = 2330.0, 2.6e-6          # silicon, rough
Ef, nuf = 105e9, 0.40                      # niobium, rough
Mf = Ef / (1 - nuf)
eps0 = -2.0e-3                             # misfit strain at the centre
dT = 0.1                                   # temperature difference, K


def misfit_example(x):
    return eps0 * (1 - 1.5 * x**2)


def misfit_patch(x):
    return eps0 * np.exp(-(x / 0.4)**4)


# ---------- in-plane elastic constants of a thin silicon plate ----------
compl = np.linalg.inv(np.array([[c11, c12, c12], [c12, c11, c12],
                                [c12, c12, c11]]))
s11, s12, s44 = compl[0, 0], compl[0, 1], 1 / c44


def compliance(a, b):
    """Strain along a per unit normal stress along b (cubic crystal)."""
    return (s12 + 0.5 * s44 * np.dot(a, b)**2
            + (s11 - s12 - 0.5 * s44) * np.sum(a**2 * b**2))


def plane_constants(e1, e2):
    young, poisson = [], []
    for ang in np.linspace(0, np.pi, 73):
        a = np.cos(ang) * e1 + np.sin(ang) * e2
        b = -np.sin(ang) * e1 + np.cos(ang) * e2
        young.append(1 / compliance(a, a))
        poisson.append(-compliance(a, b) / compliance(a, a))
    return np.array(young), np.array(poisson)


E111, nu111 = plane_constants(np.array([1., -1., 0.]) / np.sqrt(2),
                              np.array([1., 1., -2.]) / np.sqrt(6))
E001, nu001 = plane_constants(np.array([1., 0., 0.]), np.array([0., 1., 0.]))
assert np.ptp(E111) / E111[0] < 1e-10 and np.ptp(nu111) < 1e-10
assert np.ptp(E001) / E001[0] > 0.1
E, nu = E111[0], nu111[0]


# ---------- formulas under test ----------
def corrected(K, Kmean, nu_s=nu):
    return E * h**2 / (6 * (1 - nu_s**2) * hf) * (K - (1 - nu_s) / 2 * Kmean)


def stoney(K, nu_s=nu):
    return E * h**2 / (12 * (1 - nu_s) * hf) * K


# ---------- radial basis and quadrature ----------
def polys(x, n):
    """Legendre polynomials of 2x^2-1 and their first two derivatives."""
    t, eye = 2 * np.asarray(x, float)**2 - 1, np.eye(n)
    return (leg.legval(t, eye).T, leg.legval(t, leg.legder(eye, 1)).T,
            leg.legval(t, leg.legder(eye, 2)).T)


g, gw = leg.leggauss(80)
xq, wq = (g + 1) / 2, gw / 2 * (g + 1) / 2      # weight includes x dx
NR = 30


def area_mean(f):
    return np.sum(wq * f) / np.sum(wq)


# ---------- (a) plate: minimize bending + stretching energy ----------
def solve_plate(misfit, nu_s=nu, large=False, load=0.0):
    """Slope coefficients; load = weight per area, wafer held at its edge."""
    P, dP, _ = polys(xq, NR)
    phi = xq[:, None] * P
    er, et = (P + 4 * xq[:, None]**2 * dP) / R, P / R
    W = wq[:, None]
    A = er.T @ (W * (er + nu_s * et)) + et.T @ (W * (et + nu_s * er))
    D, C = E * h**3 / (12 * (1 - nu_s**2)), E * h / (1 - nu_s**2)
    s = -Mf * misfit(xq) * hf
    F = (er + et).T @ (wq * s)
    G = phi.T @ (wq * load * R * xq / 2)
    b = np.linalg.solve(D * A, h / 2 * F + G)
    if large:
        for _ in range(60):
            old, p = b, phi @ b
            stretch = (er + nu_s * et).T @ (wq * p**2 / 2)
            a = np.linalg.solve(C * A, -F - C * stretch)
            Nr = C * (er @ a + p**2 / 2 + nu_s * (et @ a)) + s
            b = np.linalg.solve(D * A, h / 2 * F + G - phi.T @ (wq * Nr * p))
        assert np.max(np.abs(b - old)) < 1e-9 * np.max(np.abs(b))
    return b


def plate_curvatures(b, x):
    """Radial and hoop curvature at reduced radii x."""
    P, dP, _ = polys(x, NR)
    x = np.asarray(x, float)[:, None]
    return (P + 4 * x**2 * dP) @ b / R, P @ b / R


def plate_K(b, x):
    kr, kt = plate_curvatures(b, x)
    return kr + kt


# ---------- (b) 3D solid substrate with an elastic film on its top face ----
def solve_solid(misfit, x, n=NR, heat=0.0):
    """K(x), mean K, film stresses; heat = thermal strain, bottom minus top."""
    m, H = 5, h / R
    y, wy = leg.leggauss(7)
    Z, dZ = leg.legvander(y, m - 1), leg.legval(y, leg.legder(np.eye(m))).T
    dZ = dZ * 2 / H
    P, dP, _ = polys(xq, n)
    X = xq[:, None]
    zero = np.zeros((len(xq) * len(y), n * m))
    strain = [np.hstack([np.kron(P + 4 * X**2 * dP, Z), zero]),
              np.hstack([np.kron(P, Z), zero]),
              np.hstack([zero, np.kron(P, dZ)])]
    shear = np.hstack([np.kron(X * P, dZ), np.kron(4 * X * dP, Z)])
    lam, mu = nu / ((1 + nu) * (1 - 2 * nu)), 0.5 / (1 + nu)   # in units of E
    Gs = np.linalg.cholesky(lam * np.ones((3, 3)) + 2 * mu * np.eye(3))
    Gf = np.linalg.cholesky(Ef / E / (1 - nuf**2)
                            * np.array([[1, nuf], [nuf, 1]]))
    root = np.sqrt(np.kron(wq, wy * H / 2))
    free = -heat * np.kron(np.ones(len(xq)), y / 2)   # stress-free strain
    rows, rhs = [root[:, None] * np.sqrt(mu) * shear], [0 * root]
    for i in range(3):
        rows.append(root[:, None] * sum(Gs[j, i] * strain[j] for j in range(3)))
        rhs.append(root * free * Gs[:, i].sum())
    top = np.ones((1, m))
    pad = np.zeros((len(xq), n * m))
    film = [np.hstack([np.kron(P + 4 * X**2 * dP, top), pad]),
            np.hstack([np.kron(P, top), pad])]
    rootf = np.sqrt(wq * hf / R)
    for i in range(2):
        rows.append(rootf[:, None] * (Gf[0, i] * film[0] + Gf[1, i] * film[1]))
        rhs.append(rootf * misfit(xq) * Gf[:, i].sum())
    sol = np.linalg.lstsq(np.vstack(rows), np.concatenate(rhs), rcond=None)[0]
    a, b = sol[:n * m].reshape(n, m), sol[n * m:].reshape(n, m)
    mid = b @ leg.legvander(np.array([0.0]), m - 1)[0]

    def curvature(xx):
        _, d1, d2 = polys(xx, n)
        return (8 * d1 + 16 * np.asarray(xx)[:, None]**2 * d2) @ mid / R
    P, dP, _ = polys(x, n)
    atop = a.sum(axis=1)
    er, et = (P + 4 * x[:, None]**2 * dP) @ atop, P @ atop
    pref = Ef / (1 - nuf**2)
    sr = pref * (er + nuf * et - (1 + nuf) * misfit(x))
    st = pref * (et + nuf * er - (1 + nuf) * misfit(x))
    return curvature(x), area_mean(curvature(xq)), sr, st


# ---------- tests with the plate, several Poisson ratios ----------
peak = -Mf * eps0
for profile in (misfit_example, misfit_patch):
    for nu_s in (0.05, nu, 0.45):
        K = plate_K(solve_plate(profile, nu_s), xq)
        true = -Mf * profile(xq)
        Km, tm = area_mean(K), area_mean(true)
        assert np.max(np.abs(corrected(K, Km, nu_s) - true)) < 1e-4 * peak
        assert abs(area_mean(stoney(K, nu_s)) - tm) < 1e-5 * peak
        flat = stoney(K, nu_s) - tm - (1 + nu_s) / 2 * (true - tm)
        assert np.max(np.abs(flat)) < 1e-4 * peak
K = plate_K(solve_plate(lambda x: eps0 + 0 * x), xq)
assert np.max(np.abs(stoney(K) - peak)) < 1e-6 * peak     # uniform: Stoney

# ---------- tests with the 3D solid, outside the rim zone ----------
# tolerance 1.5 %: mainly for the radial basis, which does not resolve the
# rim zone (width about h, 1 % of R); the film is also not infinitely thin
xt = np.linspace(0, 0.85, 35)
solid_err, stoney_err, force_err, aniso_err = [], [], [], []
for profile in (misfit_example, misfit_patch):
    K3, K3m, sr, st = solve_solid(profile, xt)
    film_stress = (sr + st) / 2
    solid_err.append(np.max(np.abs(corrected(K3, K3m) - film_stress)) / peak)
    stoney_err.append(np.max(np.abs(stoney(K3) - film_stress)) / peak)
    force_err.append(np.max(np.abs(film_stress + Mf * profile(xt))) / peak)
    aniso_err.append(np.max(np.abs(sr - st)) / peak)
    if profile is misfit_example:
        K3c, K3cm, src, stc = solve_solid(profile, xt, n=24)
        shift = np.max(np.abs(corrected(K3c, K3cm)
                              - corrected(K3, K3m))) / peak
assert max(solid_err) < 0.015 and min(stoney_err) > 0.2
assert max(force_err) < 0.005 and max(aniso_err) < 0.005
assert shift < 0.015

# ---------- neglected effects ----------
b = solve_plate(misfit_example)
Kq = plate_K(b, xq)
Kmean = area_mean(Kq)
true_q = -Mf * misfit_example(xq)
bow = R * np.sum(wq * (polys(xq, NR)[0] @ b))           # integral of slope
KL = plate_K(solve_plate(misfit_example, large=True), xq)
large_err = np.max(np.abs(corrected(KL, area_mean(KL)) - true_q))
assert large_err < 0.02 * peak
q = rho_si * const.g * h
bw = solve_plate(lambda x: 0 * x, load=q)
weight_err = corrected(plate_K(bw, [0.0])[0], area_mean(plate_K(bw, xq)))
assert abs(weight_err / (q * R**2 / (2 * h * hf)) - 1) < 1e-6
KT, KTm, _, _ = solve_solid(lambda x: 0 * x, xt, heat=alpha_si * dT)
K_heat = 2 * alpha_si * dT / h
assert np.max(np.abs(KT / K_heat - 1)) < 0.01
heat_err = corrected(K_heat, K_heat)

# ---------- printed results ----------
MPa, perkm = 1e6, 1e-3
ev_A3 = const.e / const.angstrom**3
print(f"wafer radius {R*1e3:.1f} mm, thickness {h*1e6:.0f} um")
print(f"film thickness {hf*1e9:.0f} nm")
print(f"Si c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Si(111) in-plane E {E/1e9:.1f} GPa, nu {nu:.4f}")
print(f"Si(111) biaxial modulus E/(1-nu) {E/(1-nu)/1e9:.1f} GPa")
print(f"plate stiffness D {E*h**3/(12*(1-nu**2)):.4f} N m")
print(f"Nb E {Ef/1e9:.0f} GPa, nu {nuf:.2f}, biaxial {Mf/1e9:.1f} GPa")
print(f"misfit strain centre {eps0:.2e}, edge {misfit_example(1.0):.2e}")
print(f"mean film stress {area_mean(true_q)/MPa:.2f} MPa")
print(f"mean summed curvature {Kmean/perkm:.4f} 1/km")
print(f"contrast factor (1+nu)/2 {(1+nu)/2:.4f}")
print("r (mm) | true (MPa) | K (1/km) | Stoney (MPa) | corrected (MPa)")
x0 = np.sqrt(2 / 3)                       # true stress vanishes here
for x in (0.0, 0.25, 0.5, 0.75, x0, 1.0):
    k = plate_K(b, [x])[0]
    tr = -Mf * misfit_example(x) / MPa + 0.0
    co = corrected(k, Kmean) / MPa
    tr, co = (0.0 if abs(v) < 5e-3 else v for v in (tr, co))
    print(f"{x*R*1e3:6.2f} | {tr:8.2f} | {k/perkm:8.4f} | "
          f"{stoney(k)/MPa:8.2f} | {co:8.2f}")
kc = plate_K(b, [0.0])[0]
print(f"centre stress, corrected {corrected(kc, Kmean)/ev_A3:.3e} eV/A^3")
print(f"centre stress, Stoney {stoney(kc)/ev_A3:.3e} eV/A^3")
bp = solve_plate(misfit_patch)
Kpm = area_mean(plate_K(bp, xq))
kr, kt = (v[0] for v in plate_curvatures(bp, [0.8]))
print(f"patch wafer: centre stress {-Mf*misfit_patch(0.0)/MPa:.1f} MPa")
print(f"patch: mean stress {area_mean(-Mf*misfit_patch(xq))/MPa:.2f} MPa")
print(f"patch: mean summed curvature {Kpm/perkm:.4f} 1/km")
print(f"patch, r = {0.8*R*1e3:.0f} mm: true stress "
      f"{-Mf*misfit_patch(0.8)/MPa:.5f} MPa")
print(f"  radial, hoop curvature {kr/perkm:.4f}, {kt/perkm:.4f} 1/km")
print(f"  Stoney from summed curvature {stoney(kr+kt)/MPa:.2f} MPa")
print(f"  Stoney from radial curvature only {stoney(2*kr)/MPa:.2f} MPa")
print(f"  Stoney from hoop curvature only {stoney(2*kt)/MPa:.2f} MPa")
assert kr < 0 < kt and stoney(kr + kt) > 1e3 * -Mf * misfit_patch(0.8)
print("3D solid test, r <= 0.85 R, errors in % of peak stress:")
for name, i in (("example", 0), ("patch", 1)):
    print(f"  {name}: corrected {100*solid_err[i]:.3f}, "
          f"Stoney {100*stoney_err[i]:.2f} %")
print(f"  film stress vs local misfit law {100*max(force_err):.3f} %")
print(f"  radial minus hoop film stress {100*max(aniso_err):.3f} %")
print(f"  shift, radial basis 24 -> 30: {100*shift:.3f} %")
print(f"thickness ratio film/wafer {hf/h:.2e}")
print(f"bow, edge minus centre {bow*1e6:.3f} um")
print(f"large-deflection error, maximum {large_err/MPa:.3f} MPa")
print(f"Si density {rho_si:.0f} kg/m^3, weight per area {q:.2f} Pa")
print(f"unsubtracted weight, error at centre {weight_err/MPa:.1f} MPa")
print(f"Si thermal expansion {alpha_si:.1e} 1/K")
print(f"{dT:.1f} K through wafer: false stress {heat_err/MPa:.1f} MPa")
print(f"Si(001) E range {E001.min()/1e9:.1f} to {E001.max()/1e9:.1f} GPa")
print(f"Si(001) nu range {nu001.min():.3f} to {nu001.max():.3f}")
print(f"  (1+nu)/2 over that range {(1+nu001.min())/2:.3f} to "
      f"{(1+nu001.max())/2:.3f}")
print("verified")
```

Printed output:

```
wafer radius 50.0 mm, thickness 525 um
film thickness 200 nm
Si c11, c12, c44: 166, 64, 80 GPa
Si(111) in-plane E 169.7 GPa, nu 0.2617
Si(111) biaxial modulus E/(1-nu) 229.8 GPa
plate stiffness D 2.1967 N m
Nb E 105 GPa, nu 0.40, biaxial 175.0 GPa
misfit strain centre -2.00e-03, edge 1.00e-03
mean film stress 87.50 MPa
mean summed curvature 3.3150 1/km
contrast factor (1+nu)/2 0.6308
r (mm) | true (MPa) | K (1/km) | Stoney (MPa) | corrected (MPa)
  0.00 |   350.00 |   9.5885 |   253.09 |   350.00
 12.50 |   317.19 |   8.8043 |   232.39 |   317.19
 25.00 |   218.75 |   6.4517 |   170.30 |   218.75
 37.50 |    54.69 |   2.5308 |    66.80 |    54.69
 40.82 |     0.00 |   1.2238 |    32.30 |     0.00
 50.00 |  -175.00 |  -2.9586 |   -78.09 |  -175.00
centre stress, corrected 2.185e-03 eV/A^3
centre stress, Stoney 1.580e-03 eV/A^3
patch wafer: centre stress 350.0 MPa
patch: mean stress 49.63 MPa
patch: mean summed curvature 1.8802 1/km
patch, r = 40 mm: true stress 0.00004 MPa
  radial, hoop curvature -0.5796, 1.2737 1/km
  Stoney from summed curvature 18.32 MPa
  Stoney from radial curvature only -30.60 MPa
  Stoney from hoop curvature only 67.24 MPa
3D solid test, r <= 0.85 R, errors in % of peak stress:
  example: corrected 0.507, Stoney 27.92 %
  patch: corrected 0.027, Stoney 31.68 %
  film stress vs local misfit law 0.084 %
  radial minus hoop film stress 0.034 %
  shift, radial basis 24 -> 30: 0.426 %
thickness ratio film/wafer 3.81e-04
bow, edge minus centre 4.032 um
large-deflection error, maximum 0.871 MPa
Si density 2330 kg/m^3, weight per area 12.00 Pa
unsubtracted weight, error at centre 142.8 MPa
Si thermal expansion 2.6e-06 1/K
0.1 K through wafer: false stress 26.1 MPa
Si(001) E range 130.4 to 169.7 GPa
Si(001) nu range 0.061 to 0.278
  (1+nu)/2 over that range 0.530 to 0.639
verified
```
